# Critical thickness of a short-circuited ferroelectric film with imperfect electrodes: a numerical check

```python
"""
Critical thickness of a short-circuited ferroelectric film.
Result under test: with Landau density a P^2/2 + b P^4/4 (a<0, b>0),
  a_eff = a + Lam/(eps0 (d + eps_b Lam)),  Lam = l1/e1 + l2/e2,
  d_c = Lam (1/(eps0 |a|) - eps_b);  with equal work
  functions, no spontaneous uniform polarization for d < d_c.
d: film thickness, eps_b: background permittivity of the film,
l1, l2: Thomas-Fermi screening lengths, e1, e2: electrode host permittivities.
The finite-element part uses lengths in nm and stiffnesses times eps0.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solveh_banded
from scipy.optimize import brentq, minimize_scalar

eps0, qe, hbar = const.epsilon_0, const.e, const.hbar
nm, MVcm, uCcm2 = 1e-9, 1e8, 1e-2


def stiffness_matrix(d, A, grad, eps_b, electrodes, q=0.0, dead=None, cells=40):
    """Second variation of the energy for P(z) cos(q x), outer ends grounded.
    A = eps0*a, grad = eps0*g for gradient energy g |grad P|^2 / 2,
    dead = (thickness, permittivity) of an optional unpolarized layer."""
    (l1, e1), (l2, e2) = electrodes
    graded = np.diff(np.linspace(0, 1, 81)**2)
    h_film = d / cells
    widths = [15*l1*graded[::-1], np.full(cells, h_film)]
    perms = [np.full(80, e1), np.full(cells, eps_b)]
    screen = [np.full(80, 1/l1**2), np.zeros(cells)]
    if dead is not None:
        widths.append(np.full(5, dead[0]/5))
        perms.append(np.full(5, dead[1]))
        screen.append(np.zeros(5))
    widths.append(15*l2*graded)
    perms.append(np.full(80, e2))
    screen.append(np.full(80, 1/l2**2))
    h, eps, k2 = map(np.concatenate, (widths, perms, screen))
    mass = eps*(k2 + q*q)*h/6
    own, cross = eps/h + 2*mass, -eps/h + mass
    banded = np.zeros((2, len(h) - 1))
    banded[1] = own[:-1] + own[1:]
    banded[0, 1:] = cross[1:-1]
    load = np.zeros((len(h) + 1, cells))
    j = np.arange(cells)
    load[80 + j, j] = -1
    load[81 + j, j] = 1
    load = load[1:-1]
    electric = load.T @ solveh_banded(banded, load) / h_film
    lap = 2*np.eye(cells) - np.eye(cells, k=1) - np.eye(cells, k=-1)
    lap[0, 0] = lap[-1, -1] = 1
    H = (A + grad*q*q)*np.eye(cells) + grad*lap/h_film**2 + electric
    return (H + H.T)/2


def lowest(*args, **kw):
    return np.linalg.eigvalsh(stiffness_matrix(*args, **kw))[0]


# Spectrum of all profiles P(z) and the critical thickness, generic cases
cases = [(5.0, -0.020, 20.0, ((0.06, 1.0), (0.05, 1.0))),
         (3.0, -0.030, 12.0, ((0.30, 4.0), (0.08, 1.5))),
         (12.0, -0.010, 8.0, ((0.10, 2.0), (0.50, 9.0)))]
for d, A, eb, el in cases:
    lam = sum(l/e for l, e in el)
    vals, vecs = np.linalg.eigh(stiffness_matrix(d, A, 0.002, eb, el))
    depol = lam/(d + eb*lam)
    assert abs(vals[0] - A - depol) < 1e-3*depol
    assert np.ptp(vecs[:, 0]) < 1e-6*abs(vecs[:, 0].mean())
    second = 1/eb + 0.002*(np.pi/d)**2
    assert abs(vals[1] - A - second) < 1e-3*second
    root = brentq(lambda x: lowest(x, A, 0.002, eb, el), 0.05, 200)
    assert abs(root/(lam*(-1/A - eb)) - 1) < 2e-3

# Large eps0|a|eps_b: the unpolarized film is unstable at every thickness
for d in (0.01, 0.1, 1.0, 10.0):
    assert lowest(d, -0.06, 0.002, 20.0, cases[0][3]) < 0

# Lateral modulation: uniform trial between equal electrodes, closed form
for q in (0.5, 2.0):
    H = stiffness_matrix(3.0, 0.0, 0.0, 20.0, ((0.06, 1.0),)*2, q=q)
    surface = 20*q/np.tanh(1.5*q) + np.sqrt(q*q + 1/0.06**2)
    assert abs(H.sum()/len(H)/(2/(3.0*surface)) - 1) < 2e-3

# Worked example: rough hafnia-zirconia film between TiN and W
P0, Ec, eps_b = 20*uCcm2, 2*MVcm, 20.0
l_tin, l_w = 0.06, 0.05
electrodes = ((l_tin, 1.0), (l_w, 1.0))
Lam = l_tin + l_w
a = -3*np.sqrt(3)*Ec/(2*P0)
b = -a/P0**2
A = eps0*a
p_scan = np.linspace(0, P0, 200001)
assert abs(np.max(-(a*p_scan + b*p_scan**3))/Ec - 1) < 1e-6
step = 1e-4*P0
slope = (a*2*step + b*((P0+step)**3 - (P0-step)**3))/(2*step)
eps_small = eps_b + 1/(eps0*slope)


def critical(lam, A_value):
    return lam*(1/abs(A_value) - eps_b)


d_c = critical(Lam, A)
d_c_num = brentq(lambda x: lowest(x, A, 0.002, eps_b, electrodes), 0.3, 50)
assert abs(d_c_num/d_c - 1) < 2e-3

# Total energy per area from its parts; electrode energy by quadrature
field_part = quad(lambda x: 0.5*np.exp(-2*x), 0, 40)[0]
gas_part = quad(lambda x: 0.5*np.exp(-x)**2, 0, 40)[0]
electrode_coef = (field_part + gas_part)*Lam*nm/eps0
P_grid = np.linspace(0, 1.2, 120001)*P0


def energy(P, d, coefs, V=0.0):
    """Energy per area, minimized over D (it is a parabola in D)."""
    ca, cb, cc = coefs
    landau = ca*P**2/2 + cb*P**4/4 + cc*P**6/6

    def total(D):
        E = (D - P)/(eps0*eps_b)
        return ((landau + eps0*eps_b*E**2/2)*d*nm
                + electrode_coef*D**2 - D*V)
    low, mid, high = total(-P0), total(0.0), total(P0)
    return mid - (high - low)**2/(8*(high + low - 2*mid))


second_order = (a, b, 0.0)


def P_formula(d):
    return P0*np.sqrt(np.maximum(d - d_c, 0)/(d + eps_b*Lam))


for d in (1.0, 2.0, 3.0, 5.0, 10.0, 30.0):
    P_min = P_grid[np.argmin(energy(P_grid, d, second_order))]
    assert abs(P_min - P_formula(d)) < 1e-4*P0

d_film = 10.0
e_curve = energy(P_grid, d_film, second_order)
P_film = P_grid[np.argmin(e_curve)]
E_film = -(a*P_film + b*P_film**3)
assert abs(E_film*eps0*(d_film + eps_b*Lam)/(P_film*Lam) - 1) < 1e-3
D_film = P_film - eps0*eps_b*E_film
a_eff = a + Lam/(eps0*(d_film + eps_b*Lam))
barrier = (e_curve[0] - e_curve.min())*(10*nm)**2

# The depolarizing field is largest at one thickness and never exceeds Ec
d_scan = np.linspace(d_c, 60, 200001)
E_scan = P_formula(d_scan)*Lam/(eps0*(d_scan + eps_b*Lam))
assert abs(E_scan.max()/Ec - 1) < 1e-6
d_Emax = d_scan[np.argmax(E_scan)]

# First-order variant with the same a and P0
b1, c1 = a/P0**2, -2*a/P0**4
polar = P_grid[P_grid > 0.3*P0]
d_first = brentq(lambda x: energy(polar, x, (a, b1, c1)).min(), 0.5, d_c)
assert abs(d_first/critical(Lam, eps0*(abs(a) + 3*b1**2/(16*c1))) - 1) < 1e-4

# Work-function step at the critical thickness
V_step = 0.1
P_step = P_grid[np.argmin(energy(P_grid, d_c, second_order, V_step))]
assert abs(P_step/np.cbrt(V_step/(b*(d_c + eps_b*Lam)*nm)) - 1) < 1e-3

# Dead layer
t_dead, eps_dead = 0.5, 20.0
d_dead = critical(Lam + t_dead/eps_dead, A)
d_dead_num = brentq(lambda x: lowest(x, A, 0.002, eps_b, electrodes,
                                     dead=(t_dead, eps_dead)), 0.3, 50)
assert abs(d_dead_num/d_dead - 1) < 2e-3

# Stripe domains: softest mode over lateral wave numbers
q_grid = np.linspace(0, 4, 41)


def stripe_threshold(xi):
    """Thickness where the softest mode loses stability; g = |a| xi^2."""
    grad = abs(A)*xi**2
    d_s = brentq(lambda x: min(lowest(x, A, grad, eps_b, electrodes, q=q)
                               for q in q_grid), 0.5, 1.05*d_c, xtol=1e-5)
    best = minimize_scalar(
        lambda q: lowest(d_s, A, grad, eps_b, electrodes, q=q),
        bounds=(0, 4), method="bounded")
    return d_s, best.x


xi_soft, xi_stiff = 0.3, 0.8
d_stripe, q_stripe = stripe_threshold(xi_soft)
d_stiff, _ = stripe_threshold(xi_stiff)
assert d_stripe < 0.98*d_c
assert abs(d_stiff/d_c - 1) < 2e-3

# Nonlinear Thomas-Fermi screening of a free-electron gas
def surface_drop(D, l, sign):
    """Linear and nonlinear potential drop (V), electron density (m^-3)."""
    L = l*nm
    n0 = (eps0*hbar**2*(3*np.pi**2)**(2/3)/(3*const.m_e*qe**2*L**2))**3
    fermi = hbar**2*(3*np.pi**2*n0)**(2/3)/(2*const.m_e)
    f = qe*D*L/(eps0*fermi)

    def reached(x, y):
        return abs(y[1]) - f
    reached.terminal = True
    sol = solve_ivp(lambda x, y: [y[1], (2/3)*((1 + y[0])**1.5 - 1)],
                    (0, 60), [sign*1e-7]*2, events=reached,
                    rtol=1e-10, atol=1e-13)
    u = sol.y_events[0][0][0]
    assert abs((4/3)*(0.4*((1 + u)**2.5 - 1) - u)/f**2 - 1) < 1e-5
    return D*L/eps0, abs(u)*fermi/qe, n0


lin1, non1, n_tin = surface_drop(D_film, l_tin, -1)
lin2, non2, n_w = surface_drop(D_film, l_w, +1)
weak = surface_drop(1e-4*D_film, l_tin, -1)
assert abs(weak[1]/weak[0] - 1) < 1e-3
assert abs((lin1 + lin2)/(E_film*d_film*nm) - 1) < 1e-3

# Heating, coercive-field uncertainty, tunnelling at small read voltage
T_use, T_hot, T0 = 300.0, 358.0, 700.0
d_hot = critical(Lam, A*(T0 - T_hot)/(T0 - T_use))
d_halfEc = critical(Lam, A/2)
barrier_eV, mass_rel, V_read = 2.0, 0.2, 0.1
kappa = np.sqrt(2*mass_rel*const.m_e*barrier_eV*qe)/hbar*nm
modes = quad(lambda k: k*np.exp(-2*d_c*np.sqrt(kappa**2 + k*k)), 0, 20)[0]
conductance = 2*qe**2/const.h*modes/(2*np.pi)/nm**2
J_read = conductance*V_read*1e-4
E_break = 4*MVcm

print(f"Input P0 = {P0/uCcm2:.1f} uC/cm2")
print(f"Input intrinsic coercive field = {Ec/MVcm:.1f} MV/cm")
print(f"Input eps_b = {eps_b:.0f}")
print(f"Input l(TiN), l(W) = {l_tin:.2f}, {l_w:.2f} nm; e1 = e2 = 1")
print(f"a = {a:.4e} m/F")
print(f"b = {b:.4e} m^5/(F C^2)")
print(f"1/(eps0|a|) = {1/abs(A):.2f}")
print(f"eps0|a|eps_b = {abs(A)*eps_b:.3f}")
print(f"Bulk small-signal permittivity = {eps_small:.1f}")
print(f"Lam = {Lam:.3f} nm; eps_b*Lam = {eps_b*Lam:.2f} nm")
print(f"Critical thickness, formula = {d_c:.3f} nm")
print(f"Critical thickness, finite elements = {d_c_num:.3f} nm")
print(f"Critical thickness = {d_c*nm/const.value('Bohr radius'):.1f} bohr")
print(f"Film thickness = {d_film:.1f} nm")
print(f"a_eff/a of this film = {a_eff/a:.3f}")
print(f"P of this film = {P_film/uCcm2:.2f} uC/cm2")
print(f"D of this film = {D_film/uCcm2:.2f} uC/cm2")
print(f"Depolarizing field of this film = {E_film/MVcm:.2f} MV/cm")
for d in (2.0, 3.0, 5.0, 30.0):
    print(f"P at {d:.0f} nm = {P_formula(d)/uCcm2:.2f} uC/cm2")
print(f"Largest depolarizing field = {E_scan.max()/MVcm:.2f} MV/cm")
print(f"  reached at thickness {d_Emax:.2f} nm")
print(f"Rough breakdown field, input = {E_break/MVcm:.1f} MV/cm")
print(f"Largest field / breakdown field = {E_scan.max()/E_break:.2f}")
print(f"Stripe threshold, xi = {xi_soft} nm: {d_stripe:.2f} nm")
print(f"  stripe half period = {np.pi/q_stripe:.2f} nm")
print(f"Softest-mode threshold, xi = {xi_stiff} nm: {d_stiff:.2f} nm")
print(f"First-order variant, equal energies at {d_first:.2f} nm")
print(f"Work-function step, input = {V_step:.1f} V")
print(f"  P induced at d_c = {P_step/uCcm2:.2f} uC/cm2")
print(f"Dead layer, input = {t_dead} nm, permittivity {eps_dead:.0f}")
print(f"  d_c with dead layer = {d_dead:.2f} nm")
print(f"d_c if coercive field is {Ec/2/MVcm:.1f} MV/cm: {d_halfEc:.2f} nm")
print(f"d_c at {T_hot:.0f} K (T0 = {T0:.0f} K) = {d_hot:.2f} nm")
print(f"Electron density TiN = {n_tin*1e-6:.2e} cm^-3")
print(f"Electron density W = {n_w*1e-6:.2e} cm^-3")
print(f"Electrode drops, linear = {lin1:.3f} + {lin2:.3f} V")
print(f"Electrode drops, nonlinear, TiN depleted = {non1:.3f} + {non2:.3f} V")
print(f"Tunnel barrier, mass, input = {barrier_eV} eV, {mass_rel} m_e")
print(f"exp(-2 kappa d_c) = {np.exp(-2*kappa*d_c):.2e}")
print(f"Rough tunnel current at d_c, {V_read} V = {J_read:.2e} A/cm2")
print(f"Uniform barrier, 10x10 nm2 column = {barrier/qe:.1f} eV")
print(f"  in units of kT at {T_use:.0f} K = {barrier/(const.k*T_use):.0f}")
print("no test failed")
```

Output:

```
Input P0 = 20.0 uC/cm2
Input intrinsic coercive field = 2.0 MV/cm
Input eps_b = 20
Input l(TiN), l(W) = 0.06, 0.05 nm; e1 = e2 = 1
a = -2.5981e+09 m/F
b = 6.4952e+10 m^5/(F C^2)
1/(eps0|a|) = 43.47
eps0|a|eps_b = 0.460
Bulk small-signal permittivity = 41.7
Lam = 0.110 nm; eps_b*Lam = 2.20 nm
Critical thickness, formula = 2.582 nm
Critical thickness, finite elements = 2.581 nm
Critical thickness = 48.8 bohr
Film thickness = 10.0 nm
a_eff/a of this film = 0.608
P of this film = 15.60 uC/cm2
D of this film = 12.78 uC/cm2
Depolarizing field of this film = 1.59 MV/cm
P at 2 nm = 0.00 uC/cm2
P at 3 nm = 5.67 uC/cm2
P at 5 nm = 11.59 uC/cm2
P at 30 nm = 18.46 uC/cm2
Largest depolarizing field = 2.00 MV/cm
  reached at thickness 4.97 nm
Rough breakdown field, input = 4.0 MV/cm
Largest field / breakdown field = 0.50
Stripe threshold, xi = 0.3 nm: 2.05 nm
  stripe half period = 1.94 nm
Softest-mode threshold, xi = 0.8 nm: 2.58 nm
First-order variant, equal energies at 2.17 nm
Work-function step, input = 0.1 V
  P induced at d_c = 6.85 uC/cm2
Dead layer, input = 0.5 nm, permittivity 20
  d_c with dead layer = 3.17 nm
d_c if coercive field is 1.0 MV/cm: 7.36 nm
d_c at 358 K (T0 = 700 K) = 3.39 nm
Electron density TiN = 5.20e+22 cm^-3
Electron density W = 1.55e+23 cm^-3
Electrode drops, linear = 0.866 + 0.722 V
Electrode drops, nonlinear, TiN depleted = 0.879 + 0.718 V
Tunnel barrier, mass, input = 2.0 eV, 0.2 m_e
exp(-2 kappa d_c) = 5.42e-08
Rough tunnel current at d_c, 0.1 V = 4.44e+00 A/cm2
Uniform barrier, 10x10 nm2 column = 60.0 eV
  in units of kT at 300 K = 2319
no test failed
```
